\section*{Force and Energy Curve of a Diatomic with Geometry-Dependent Hubbard U}

\section*{The problem}

A diatomic molecule is described by two orbitals: a localized orbital $d$ on one atom and a ligand orbital $p$ on the other. They are orthonormal at every bond length $R$, and each spin channel $\sigma$ holds one electron. In the order $(d,p)$ the one-electron Hamiltonian is
\begin{equation}
h(R)=\begin{pmatrix}\Delta & -t(R)\\ -t(R) & 0\end{pmatrix},\qquad \Delta>0,\quad t(R)>0 .
\end{equation}
Let $\rho_\sigma$ be the density matrix of one spin, with $\rho_\sigma^2=\rho_\sigma$ and $\mathrm{Tr}\,\rho_\sigma=1$, and let $n_\sigma=(\rho_\sigma)_{dd}$. The DFT+U energy is modelled by
\begin{equation}
E=V(R)+\sum_\sigma \mathrm{Tr}(\rho_\sigma h)+U P,\qquad
P=\tfrac12\sum_\sigma n_\sigma(1-n_\sigma),
\label{eq:def}
\end{equation}
where $V$ is the core repulsion and $P$ the occupation penalty. The first two terms stand for the uncorrected functional. They are linear in $\rho_\sigma$, a simplification that leaves the Hubbard term as the sole source of self-consistency.

The parameter $U=U(R)$ is a prescribed differentiable function. At each $R$ it is a fixed number while the energy is minimized over $\rho_\sigma$; the minimum is called $E(R)$. A prime denotes $d/dR$. Hartree atomic units are used, and a positive force lengthens the bond. The numerical parts use round model parameters:
\begin{align}
\Delta&=0.10, & t&=0.10\,e^{-(R-3)/2},\nonumber\\
V&=0.05\,e^{-(R-3)/0.6}, & U&=0.20-0.05\,e^{-(R-3)/2}.
\end{align}

\section*{Part (a)}

\textbf{Question.} Write the energy as a function of a single occupation $n$, and find the condition for self-consistency.

\textbf{Answer.} The $dd$ element of $\rho_\sigma^2=\rho_\sigma$ reads $n_\sigma^2+|\rho_{dp}|^2=n_\sigma$, so
\begin{equation}
|\rho_{dp}|^2=n_\sigma(1-n_\sigma).
\end{equation}
The trace is $\mathrm{Tr}(\rho_\sigma h)=\Delta n_\sigma-2t\,\mathrm{Re}\,\rho_{dp}$. At given $n_\sigma$ it is lowest when $\rho_{dp}$ is real and positive, that is, $\rho_{dp}=\sqrt{n_\sigma(1-n_\sigma)}$.

Apart from $V$, the energy is now a sum of two identical functions, one of $n_\uparrow$ and one of $n_\downarrow$. Each is minimized separately, so both spins have the same occupation $n$, provided that the minimum is unique; part (b) settles this. With $s=\sqrt{n(1-n)}$,
\begin{equation}
E[n;R,U]=V+2\Delta n-4ts+UP,\qquad P=n(1-n)=s^2 .
\label{eq:En}
\end{equation}
The penalty is thus the square of the density-matrix element that carries the bond. It vanishes for integer occupation and grows with the mixing of $d$ and $p$.

Since $ds/dn=(1-2n)/(2s)$,
\begin{equation}
\frac{\partial E}{\partial n}=2\Delta-\frac{2t(1-2n)}{s}+U(1-2n).
\label{eq:dEdn}
\end{equation}
Setting this to zero and dividing by two gives
\begin{equation}
\Delta+U\left(\tfrac12-n\right)=\frac{t(1-2n)}{s}.
\label{eq:scf}
\end{equation}
The left side is the $d$ level shifted by the Hubbard potential $\partial(UP)/\partial n_\sigma=U(\frac12-n_\sigma)$. For $n<\frac12$ the shift is upward and empties the $d$ orbital further.

\section*{Part (b)}

\textbf{Question.} For $0\le U\le 2\Delta$, how many solutions does the self-consistency condition have, and is $n(R)$ differentiable?

\textbf{Answer.} Write Eq.~(\ref{eq:dEdn}) as $\partial E/\partial n=2\Delta-g(n)$ with
\begin{equation}
g(n)=(1-2n)\left(\frac{2t}{s}-U\right).
\end{equation}
A solution needs $g=2\Delta>0$.

For $0<n<\frac12$ the factor $1-2n$ is positive and falls with $n$. The factor $2t/s-U$ also falls, because $s$ rises. While both are positive, their product falls strictly. It starts from $+\infty$ at $n\to0$ and ends at zero for $n=\frac12$. If the second factor turns negative on the way, it stays negative up to $n=\frac12$, and $g$ cannot return to $2\Delta$. There is one solution in this range.

At $n=\frac12$, $g=0$. For $n>\frac12$,
\begin{equation}
g=(2n-1)\left(U-\frac{2t}{s}\right)<U\le2\Delta ,
\end{equation}
so there is no solution.

The single stationary point is the minimum, since $\partial E/\partial n\to-\infty$ at $n\to0$ and $+\infty$ at $n\to1$. There $\partial^2E/\partial n^2=-g'(n)>0$, and the implicit function theorem makes $n(R)$ differentiable. The numerical model has $U<0.20=2\Delta$ at all $R$ and $U>0$ for $R>3-2\ln4\approx0.23$, so the result applies at every bond length used below.

The bound $U\le2\Delta$ fixes the number of stationary points. For constant $\Delta>0$ and larger $U$ a second minimum can appear at $n>\frac12$, but it lies higher, because $E[1-n]-E[n]=2\Delta(1-2n)>0$ for $n<\frac12$. The argument for $n<\frac12$ did not use the bound, so the ground state remains unique and differentiable. Smoothness can be lost when $\Delta$ changes sign. Suppose that $\Delta$ depended on $R$ and passed through zero with $\Delta'\neq0$ where $U>4t$. At $\Delta=0$ the condition $g=0$ has the solutions $s=2t/U<\frac12$, one on each side of $n=\frac12$. They are degenerate minima, because $E[1-n]-E[n]=2\Delta(1-2n)$ vanishes and the curvature at $n=\frac12$ is $8t-2U<0$. The ground state then jumps from one to the other. The two minima share $s$ and $P$ but differ in $n$, so the term $2\Delta' n$ in the slope of the energy jumps, and $E(R)$ has no derivative at that point.

\section*{Part (c)}

\textbf{Question.} A conventional force $F_U$ is computed with $U$ frozen at its local value. Find $F_U$, the true force $F=-dE/dR$, and the neglected term $F_{\rm miss}=F-F_U$. Evaluate them at $R=3.2$, where $n=0.181896$.

\textbf{Answer.} The minimized energy depends on $R$ directly, through $n(R)$ and through $U(R)$:
\begin{equation}
\frac{dE}{dR}=\left.\frac{\partial E}{\partial R}\right|_{n,U}
+\frac{\partial E}{\partial n}\,n'+\frac{\partial E}{\partial U}\,U' .
\end{equation}
The second term vanishes because the energy is stationary in $n$. The third does not, because $U$ is a parameter and the energy is not stationary in it; from Eq.~(\ref{eq:En}), $\partial E/\partial U=P$. The first term is $V'-4t's$, since $\Delta$ is constant. Hence
\begin{equation}
F_U=-V'+4t's,\qquad F_{\rm miss}=-U'P,\qquad F=F_U+F_{\rm miss}.
\label{eq:forces}
\end{equation}

At $R=3.2$, $s=0.385759$, $P=0.148810$, $t=0.090484$ and $U'=0.022621$. The repulsion gives $-V'=V/0.6=0.059711$. With $t'=-t/2$, the bonding term is $4t's=-2ts=-0.069810$. Therefore
\begin{align}
F_U&=0.059711-0.069810=-0.010099,\\
F_{\rm miss}&=-0.022621\times0.148810=-0.003366,\\
F&=-0.013465\ \text{hartree/bohr}.
\end{align}
Numerical differentiation of the self-consistent energy gives $-0.010099$ if $U$ is frozen and $-0.013465$ if $U(R)$ is followed. A finite-difference check at frozen $U$ therefore confirms $F_U$ but cannot reveal the missing term.

Here $U'>0$, so the missing force pulls the atoms together: a shorter bond has a smaller $U$ and pays less for the same mixing. For $U'<0$ the sign is reversed. The term vanishes if $U$ is constant or the occupations are integers.

Two assumptions enter. The $d$ projector does not change with $R$; otherwise $n_\sigma$ would depend on $R$ explicitly, and the Hubbard energy would add $-\sum_\sigma U(\frac12-n_\sigma)\,\partial n_\sigma/\partial R$ to $F_U$. And $U$ is not varied with the density. If $U$ is recomputed at each geometry but held fixed during the minimization, Eq.~(\ref{eq:forces}) still holds, with $U'$ the full derivative along the path.

\section*{Part (d)}

\textbf{Question.} The self-consistent states at five bond lengths are given below. Integrate the force by Simpson's rule to find $E(3.8)-E(2.6)$. How much of it does $F_U$ alone supply?
\begin{center}
\begin{tabular}{ccccc}
$R$ & $t$ & $U$ & $U'$ & $n$\\
2.6 & 0.122140 & 0.138930 & 0.030535 & 0.260541\\
2.9 & 0.105127 & 0.147436 & 0.026282 & 0.221415\\
3.2 & 0.090484 & 0.154758 & 0.022621 & 0.181896\\
3.5 & 0.077880 & 0.161060 & 0.019470 & 0.144817\\
3.8 & 0.067032 & 0.166484 & 0.016758 & 0.112384
\end{tabular}
\end{center}

\textbf{Answer.} Repeating the arithmetic of part (c) at each point gives the following values; six decimals are kept so that the sums can be followed.
\begin{center}
\begin{tabular}{ccccc}
$R$ & $P$ & $F_U$ & $F_{\rm miss}$ & $F$\\
2.6 & 0.192659 & $+0.055089$ & $-0.005883$ & $+0.049206$\\
2.9 & 0.172390 & $+0.011149$ & $-0.004531$ & $+0.006619$\\
3.2 & 0.148810 & $-0.010099$ & $-0.003366$ & $-0.013465$\\
3.5 & 0.123845 & $-0.018598$ & $-0.002411$ & $-0.021009$\\
3.8 & 0.099754 & $-0.020376$ & $-0.001672$ & $-0.022048$
\end{tabular}
\end{center}
The spacing is $0.3$, so the Simpson weights are $0.1\times(1,4,2,4,1)$. The energy change is minus the integral of the force. The two parts contribute
\begin{align}
-\int F_U\,dR&\approx-0.1\,(0.055089+0.044596-0.020198\nonumber\\
&\qquad-0.074392-0.020376)=0.001528,\\
-\int F_{\rm miss}\,dR&\approx0.1\,(0.005883+0.018124+0.006732\nonumber\\
&\qquad+0.009644+0.001672)=0.0042 .
\end{align}
The sum is $0.00573$ hartree. Direct subtraction of self-consistent energies gives $0.00576$ hartree. The conventional force supplies about a quarter of the change. Its own integral is small because $F_U$ changes sign in the interval and its positive and negative areas nearly cancel, whereas $F_{\rm miss}$ keeps one sign.

The remaining discrepancy of $3\times10^{-5}$ hartree comes from applying Simpson's rule to the steep repulsion. For that part the integral is known: $V(2.6)-V(3.8)=0.084207$, while the five-point rule applied to $-V'=V/0.6$ gives $0.084235$. The excess of $2.8\times10^{-5}$ lowers the estimated energy change by that amount and accounts for nearly all of the discrepancy.

\section*{Part (e)}

\textbf{Question.} Reconstruct the whole curve from a distant anchor $R_a=20$. Which curve $W(R)$ results if $F_U$ alone is integrated, and on which side of $E(R)$ does it lie?

\textbf{Answer.} Integrating $dE/dR=-F$ from $R$ to $R_a$ gives
\begin{equation}
E(R)=E(R_a)+\int_R^{R_a}(F_U+F_{\rm miss})\,dR' .
\end{equation}
Define $W$ by the same formula without $F_{\rm miss}$. Subtraction yields
\begin{equation}
E(R)-W(R)=-\int_R^{R_a}U'(R')P(R')\,dR' .
\label{eq:gap}
\end{equation}
Since $U'>0$ and $P>0$ here, $E$ lies below $W$ for all $R<R_a$.

The full force rebuilds $E$ from any anchor, but $W$ and the gap $E-W$ depend on the choice. The anchor is placed where the atoms have separated, so that well depths are measured from dissociation and the gap no longer changes with $R_a$. For small $t$, $n$ is small and $s\approx\sqrt n$, so $E\approx V+(2\Delta+U)n-4t\sqrt n$. The minimum is at $\sqrt n=2t/(2\Delta+U)$, with
\begin{equation}
E\approx V-\frac{4t^2}{2\Delta+U}.
\end{equation}
At $R=20$ this is $-4.1\times10^{-9}$ hartree, in agreement with the self-consistent value. In the same limit $P\approx n\propto t^2\propto e^{-R}$ and $U'\propto e^{-R/2}$, so the integrand of Eq.~(\ref{eq:gap}) dies off as $e^{-3R/2}$.

Accurate quadrature gives, in hartree,
\begin{center}
\begin{tabular}{cccc}
$R$ & $E$ & $W$ & $E-W$\\
2.6 & $-0.03818$ & $-0.03277$ & $-0.00541$\\
2.9 & $-0.04583$ & $-0.04197$ & $-0.00386$\\
3.2 & $-0.04438$ & $-0.04171$ & $-0.00268$\\
3.8 & $-0.03242$ & $-0.03121$ & $-0.00121$\\
5.0 & $-0.01213$ & $-0.01192$ & $-0.00021$
\end{tabular}
\end{center}
The energy rebuilt from the full force agrees with the directly computed $E$ to within $10^{-8}$ hartree. No shift of the zero of energy brings $W$ onto $E$, because their difference varies with $R$.

The curve $W$ exists because a continuous force in one dimension has a potential. With several coordinates $x_i$, the conventional force is $F_{U,i}=-\partial_iE+P\,\partial_iU$, and
\begin{equation}
\partial_iF_{U,j}-\partial_jF_{U,i}=\partial_iP\,\partial_jU-\partial_jP\,\partial_iU .
\end{equation}
Unless the gradients of $P$ and $U$ are parallel, this is not zero, and the integral of $F_U$ depends on the path.

\section*{Part (f)}

\textbf{Question.} The conventional force vanishes at $R_F=3.0280$. There $U'P=0.004010$ and $k=E''(R_F)=0.069728$. Estimate the true bond length $R_{\rm eq}$ and comment on the well depth.

\textbf{Answer.} At $R_F$ the true slope is $E'=-F_U-F_{\rm miss}=U'P$. Expanding the slope to first order about $R_F$ and setting it to zero gives
\begin{equation}
R_{\rm eq}\approx R_F-\frac{U'P}{k}
=3.0280-\frac{0.004010}{0.069728}=2.9705\ \text{bohr}.
\end{equation}
The minimum of $E(R)$ is at $2.9745$ bohr, so the true shift is $-0.0534$ bohr and the estimate of $-0.0575$ bohr is about 8\% too large in magnitude. The reason can be read from the numbers. The slope falls from $0.004010$ to zero over $0.0534$ bohr, so the mean stiffness on this interval is $0.075$, larger than the value at $R_F$ used in the estimate.

The well depth of $E$, measured from the anchor, is $0.04607$ hartree ($1.2535$ eV). That of $W$ is $0.04265$ hartree ($1.1605$ eV). In this model, neglecting $U'$ makes the bond too long by $0.053$ bohr. If the binding energy is obtained by integrating $F_U$, it is too small by $0.093$ eV, or 7\% of the depth of $E$. If instead $E$ is evaluated directly at $R_F$, the error is only $E(R_F)-E(R_{\rm eq})\approx\tfrac12\times0.004010\times0.0534\approx1\times10^{-4}$ hartree, the mean slope times the shift. These errors are relative to the DFT+U$(R)$ curve itself. Consistency between force and energy does not show that this curve is physically accurate.

\section*{Part (g)}

\textbf{Question.} Reconstruct $E$ at $R=3.2$ without any force, by switching on $U$ from zero. Is the energy gained equal to $UP$?

\textbf{Answer.} At fixed $R$ the stationarity in $n$ gives $dE/dU=P(R,U)$, so
\begin{equation}
E(R,U)=E(R,0)+\int_0^U P(R,u)\,du .
\end{equation}
The penalty changes along the way. Differentiating $\partial E/\partial n=0$ with respect to $U$ gives $E_{nn}\,dn/dU+(1-2n)=0$, where $E_{nn}=\partial^2E/\partial n^2>0$. Hence
\begin{equation}
\frac{dP}{dU}=(1-2n)\frac{dn}{dU}=-\frac{(1-2n)^2}{E_{nn}}<0 ,
\end{equation}
and the integral exceeds $U$ times the final $P$.

At $R=3.2$, $P$ falls from $0.1915$ at $U=0$ to $0.1488$ at $U=0.1548$. The integral is $0.026548$ hartree, and
\begin{equation}
E=-0.070932+0.026548=-0.044384\ \text{hartree},
\end{equation}
which is the value found by integrating the force. The product $UP$ is $0.023030$ hartree. The remaining $0.003518$ hartree is the rise of the uncorrected energy as the occupation moves away from its own minimum. The numerical check checks the force formulas and both reconstructions against direct self-consistent energies.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Model parameters (hartree, bohr)
Delta=0.10  R_ref=3.0  anchor R_a=20.0
t: 0.10, length 2.0;  V: 0.05, length 0.6
U: far 0.20, drop 0.05, length 2.0
State: R/bohr, t/Ha, U/Ha, U'/(Ha/bohr), n, s, P
2.6 0.122140 0.138930 0.030535 0.260541 0.438930 0.192659
2.9 0.105127 0.147436 0.026282 0.221415 0.415199 0.172390
3.2 0.090484 0.154758 0.022621 0.181896 0.385759 0.148810
3.5 0.077880 0.161060 0.019470 0.144817 0.351917 0.123845
3.8 0.067032 0.166484 0.016758 0.112384 0.315838 0.099754
Forces in Ha/bohr: R/bohr, F_U, F_miss, F_U+F_miss
2.6 +0.055089 -0.005883 +0.049206
2.9 +0.011149 -0.004531 +0.006619
3.2 -0.010099 -0.003366 -0.013465
3.5 -0.018598 -0.002411 -0.021009
3.8 -0.020376 -0.001672 -0.022048
Finite differences at R=3.2 bohr (Ha/bohr):
U frozen -0.010099, U(R) followed -0.013465
Energy change from 2.6 to 3.8 bohr (Ha):
Simpson, F_U only      +0.001528
Simpson, F_miss only   +0.004205
Simpson, full force    +0.005733
direct energies        +0.005762
Energy at the anchor: -4.14e-09 Ha
Curves in Ha: R/bohr, E direct, E rebuilt, W (F_U only), E-W
2.6 -0.038183 -0.038183 -0.032770 -0.005413
2.9 -0.045827 -0.045827 -0.041972 -0.003856
3.2 -0.044384 -0.044384 -0.041708 -0.002676
3.5 -0.038989 -0.038989 -0.037174 -0.001815
3.8 -0.032421 -0.032421 -0.031213 -0.001208
5.0 -0.012127 -0.012127 -0.011915 -0.000213
7.0 -0.001795 -0.001795 -0.001784 -0.000011
Zero of F_U:         R_F  = 3.02797 bohr
Zero of full force:  R_eq = 2.97453 bohr
Minimum of E(R):            2.97453 bohr
U'P at R_F: 0.004010 Ha/bohr
k at R_F:   0.069728 Ha/bohr^2
Shift R_eq-R_F: -0.05344, Newton -0.05750 bohr
Well depth of E: 0.046066 Ha = 1.2535 eV
Well depth of W: 0.042647 Ha = 1.1605 eV
Difference:      0.003419 Ha = 0.0930 eV
Switching on U at R=3.2 bohr:
E(U=0) = -0.070932 Ha, E(U) = -0.044384 Ha
P(U=0) = 0.191519, P(U) = 0.148810
integral of P du = 0.026548 Ha, U*P = 0.023030 Ha
\end{verbatim}
